**Maxwell counting and the rigidity threshold of Ge–Se networks**

For atoms with $r\ge2$ bonds in general position, $r/2$ stretching and $2r-3$ bending constraints balance the $3N$ coordinates at mean coordination $\langle r\rangle=2.4$, or $x=0.2$ in $\mathrm{Ge}_x\mathrm{Se}_{1-x}$. Here $N$ is the number of atoms, $N_c$ the counted constraints, $F$ the number of zero modes including six rigid motions, and $R=F-3N+N_c$ the number of redundant constraints. The program asserts the local bending count for $r=2$ to 6, its planar threefold exception, and $F=\max(6,3N-N_c)$ for seven networks with evenly spread Se chains. It also asserts that dangling atoms shift the balance but leave $F$ unchanged in the network tried. For randomly spread chains it asserts lower bounds on $F$; the output shows a mean of 25.5 zero modes at $x=0.2$ with $N=150$, where the Maxwell count is zero. A finite-difference energy Hessian of an eight-atom chain gives 11 zero modes, reduced to six by a weak dihedral force. The five lifted eigenvalues stay below the lowest stiff eigenvalue, 0.53 eV/Å$^2$.

## Check in Python

```python
"""Maxwell rigidity count for covalent networks with bond and angle forces.

Result under test: an atom with r >= 2 bonds has r/2 stretching and 2r-3
bending constraints, so 3N coordinates balance the constraints at mean
coordination 2.4, or x = 0.2 in Ge(x)Se(1-x) with fourfold Ge, twofold Se.
N: number of atoms; F: zero modes including six rigid motions;
R: redundant constraints, F = 3N - constraints + R.
Zero modes are found from singular values of the full constraint matrix.
Random coordinates probe generic rank and do not model a glass structure.
"""
import itertools
import numpy as np
from scipy.linalg import svdvals
from scipy.optimize import brentq
from scipy.constants import physical_constants

rng = np.random.default_rng(2718)


def neighbour_lists(n_atoms, bonds):
    neighbours = [[] for _ in range(n_atoms)]
    for i, j in bonds:
        neighbours[i].append(j)
        neighbours[j].append(i)
    return neighbours


def angle_gradient(positions, i, centre, k):
    """Normalized gradient of the angle i-centre-k."""
    u = positions[i] - positions[centre]
    v = positions[k] - positions[centre]
    lu, lv = np.linalg.norm(u), np.linalg.norm(v)
    u, v = u / lu, v / lv
    cosine = u @ v
    sine = np.linalg.norm(np.cross(u, v))
    row = np.zeros_like(positions)
    row[i] = (cosine * u - v) / (lu * sine)
    row[k] = (cosine * v - u) / (lv * sine)
    row[centre] = -row[i] - row[k]
    return row.ravel() / np.linalg.norm(row)


def constraint_matrix(positions, bonds):
    rows = []
    for i, j in bonds:
        row = np.zeros_like(positions)
        direction = positions[i] - positions[j]
        row[i], row[j] = direction, -direction
        rows.append(row.ravel() / np.linalg.norm(row))
    for centre, near in enumerate(neighbour_lists(len(positions), bonds)):
        for i, k in itertools.combinations(near, 2):
            rows.append(angle_gradient(positions, i, centre, k))
    return np.array(rows)


def matrix_rank(matrix):
    values = svdvals(matrix)
    relative = values / values[0]
    # A clear gap is required between rounding noise and true constraints.
    assert not np.any((relative > 1e-12) & (relative < 1e-9))
    return int(np.sum(relative > 1e-10))


def zero_modes(positions, bonds):
    return positions.size - matrix_rank(constraint_matrix(positions, bonds))


def maxwell_balance(n_atoms, bonds):
    """3N minus the counted stretching and bending constraints."""
    coordination = [len(a) for a in neighbour_lists(n_atoms, bonds)]
    bending = sum(2 * r - 3 for r in coordination if r >= 2)
    return 3 * n_atoms - len(bonds) - bending


def alloy_bonds(n_ge, chain_lengths):
    """Two edge-disjoint cycles through all Ge atoms, with Se chains."""
    first = [(i, (i + 1) % n_ge) for i in range(n_ge)]
    used = {frozenset(edge) for edge in first}
    while True:
        order = rng.permutation(n_ge)
        second = [(int(order[i]), int(order[(i + 1) % n_ge]))
                  for i in range(n_ge)]
        if all(frozenset(edge) not in used for edge in second):
            break
    bonds, next_atom = [], n_ge
    for (start, end), length in zip(first + second, chain_lengths):
        path = [start, *range(next_atom, next_atom + int(length)), end]
        bonds.extend(zip(path[:-1], path[1:]))
        next_atom += int(length)
    return next_atom, bonds


def even_lengths(n_ge, n_se):
    base, extra = divmod(n_se, 2 * n_ge)
    lengths = np.full(2 * n_ge, base)
    lengths[:extra] += 1
    return rng.permutation(lengths)


def chance_lengths(n_ge, n_se):
    """Random division of all Se atoms among the chains."""
    n_slots = n_se + 2 * n_ge - 1
    dividers = np.sort(rng.choice(n_slots, 2 * n_ge - 1, replace=False))
    edges = np.concatenate(([-1], dividers, [n_slots]))
    return np.diff(edges) - 1


# Independent angles at one atom, including the planar exception.
print("Independent angle constraints at one atom (dimensionless)")
for r in range(2, 7):
    star = np.vstack((np.zeros(3), rng.normal(size=(r, 3))))
    angles = np.array([angle_gradient(star, i, 0, k) for i, k in
                       itertools.combinations(range(1, r + 1), 2)])
    rank = matrix_rank(angles)
    assert rank == 2 * r - 3
    print(f"r={r}: angles={len(angles)}, independent={rank}")
planar = np.array([[0, 0, 0], [1, 0, 0], [-.5, .75**.5, 0],
                   [-.5, -.75**.5, 0]], dtype=float)
planar_rank = matrix_rank(np.array([
    angle_gradient(planar, i, 0, k)
    for i, k in itertools.combinations(range(1, 4), 2)]))
assert planar_rank == 2
print(f"planar r=3: independent={planar_rank}")

# Even networks on both sides of the balance.
n_ge = 24
floppy_points = []
print(f"Even Ge-Se networks, {n_ge} Ge atoms (counts)")
for n_se in (192, 144, 120, 108, 96, 72, 48):
    n_atoms, bonds = alloy_bonds(n_ge, even_lengths(n_ge, n_se))
    positions = rng.normal(size=(n_atoms, 3))
    measured = zero_modes(positions, bonds)
    balance = maxwell_balance(n_atoms, bonds)
    mean_r = 2 * len(bonds) / n_atoms
    x = n_ge / n_atoms
    assert np.isclose(mean_r, 2 + 2 * x)
    assert np.isclose(balance / n_atoms, 1 - 5 * x)
    assert measured == max(6, balance)
    if n_se in (192, 144):
        floppy_points.append((mean_r, measured / (3 * n_atoms)))
    print(f"x={x:.4f} <r>={mean_r:.4f} N={n_atoms} "
          f"3N-Nc={balance} F={measured} R={measured-balance}")
    if n_se == 96:
        balanced_network = (n_atoms, bonds, positions, measured)

(r1, f1), (r2, f2) = floppy_points
slope = (f2 - f1) / (r2 - r1)
threshold = r1 - f1 / slope
assert abs(threshold - 12 / 5) < 1e-10
assert abs(slope + 5 / 6) < 1e-10
print(f"floppy-fraction slope from ranks = {slope:.6f}")
print(f"extrapolated threshold <r> = {threshold:.6f}")
print(f"threshold Ge fraction x = {(threshold-2)/2:.6f}")

# Dangling atoms change mean coordination but not rigidity.
n_core, core_bonds, core_positions, core_modes = balanced_network
n_dangling = 20
hosts = rng.choice(np.arange(n_ge, n_core), n_dangling, replace=False)
bonds = core_bonds + [(int(host), n_core + i)
                      for i, host in enumerate(hosts)]
n_atoms = n_core + n_dangling
positions = np.vstack((core_positions, rng.normal(size=(n_dangling, 3))))
dangling_modes = zero_modes(positions, bonds)
mean_r = 2 * len(bonds) / n_atoms
fraction_one = n_dangling / n_atoms
assert dangling_modes == core_modes
assert maxwell_balance(n_atoms, bonds) == 0
assert np.isclose(mean_r, 2.4 - 0.4 * fraction_one)
print(f"with onefold fraction {fraction_one:.4f}: "
      f"balance <r>={mean_r:.4f}, F={dangling_modes}")


# Chance networks: long chains remain floppy while other parts are redundant.
def chain_bound(x):
    return (1 - x)**6 / (1 + x)**5


n_ge, n_samples = 30, 8
print(f"Chance networks, {n_ge} Ge, {n_samples} samples (mean counts)")
for n_se in (170, 120, 90):
    modes, redundancies, chain_motions = [], [], []
    for _ in range(n_samples):
        lengths = chance_lengths(n_ge, n_se)
        n_atoms, bonds = alloy_bonds(n_ge, lengths)
        measured = zero_modes(rng.normal(size=(n_atoms, 3)), bonds)
        balance = maxwell_balance(n_atoms, bonds)
        local = int(np.maximum(lengths - 5, 0).sum())
        assert measured >= max(balance, 6 + local)
        modes.append(measured)
        redundancies.append(measured - balance)
        chain_motions.append(local)
    x = n_ge / n_atoms
    if n_se == 120:
        assert np.mean(modes) > 6
        assert np.mean(redundancies) > 6
    print(f"x={x:.3f} N={n_atoms} 3N-Nc={balance} "
          f"F={np.mean(modes):.2f} R={np.mean(redundancies):.2f} "
          f"chain motions={np.mean(chain_motions):.2f}")

large_ge = 40000
large_lengths = chance_lengths(large_ge, 4 * large_ge)
sampled_bound = np.maximum(large_lengths - 5, 0).sum() / (5 * large_ge)
# Five percent covers sampling noise from the rare long chains.
assert np.isclose(sampled_bound, chain_bound(0.2), rtol=0.05)
crossing = brentq(lambda x: chain_bound(x) - (1 - 5 * x), 0.1, 0.2)
print(f"x=0.2 chain motions per atom: formula={chain_bound(0.2):.5f}, "
      f"sampled={sampled_bound:.5f}")
print(f"bound crosses Maxwell at x={crossing:.5f}, "
      f"<r>={2+2*crossing:.5f}")

# Energy Hessian of a finite chain with and without dihedral forces.
n_chain = 8
bond_length = 2.4                       # angstrom
bond_angle, dihedral = np.radians([105.0, 100.0])
stretch_constant = 8.0                  # eV/angstrom^2
bend_constant = 4.0                     # eV/rad^2
weak_dihedral = 0.01                    # eV/rad^2


def make_chain():
    points = [np.zeros(3), np.array([bond_length, 0, 0]),
              np.array([bond_length * (1 - np.cos(bond_angle)),
                        bond_length * np.sin(bond_angle), 0])]
    while len(points) < n_chain:
        a, b, c = points[-3:]
        axis = (c - b) / np.linalg.norm(c - b)
        normal = np.cross(b - a, axis)
        normal /= np.linalg.norm(normal)
        side = np.cross(normal, axis)
        step = (-np.cos(bond_angle) * axis
                + np.sin(bond_angle) * np.cos(dihedral) * side
                + np.sin(bond_angle) * np.sin(dihedral) * normal)
        points.append(c + bond_length * step)
    return np.array(points)


def internal_coordinates(positions):
    steps = np.diff(positions, axis=0)
    lengths = np.linalg.norm(steps, axis=1)
    cosines = -np.sum(steps[:-1] * steps[1:], axis=1)
    cosines /= lengths[:-1] * lengths[1:]
    angles = np.arccos(cosines)
    normals = np.cross(steps[:-1], steps[1:])
    sine_part = lengths[1:-1] * np.sum(steps[:-2] * normals[1:], axis=1)
    cosine_part = np.sum(normals[:-1] * normals[1:], axis=1)
    return lengths, angles, np.arctan2(sine_part, cosine_part)


chain = make_chain()
rest = internal_coordinates(chain)
assert np.allclose(rest[0], bond_length)
assert np.allclose(rest[1], bond_angle)
assert np.allclose(np.abs(rest[2]), dihedral)


def chain_energy(flat_positions, dihedral_constant):
    current = internal_coordinates(flat_positions.reshape(-1, 3))
    constants = (stretch_constant, bend_constant, dihedral_constant)
    return 0.5 * sum(constant * np.sum((now - start)**2)
                     for constant, now, start in zip(constants, current, rest))


def hessian_eigenvalues(dihedral_constant, step=2e-4):
    origin = chain.ravel()
    size = origin.size
    shifts = step * np.eye(size)
    hessian = np.zeros((size, size))
    for i in range(size):
        for j in range(i + 1):
            total = 0.0
            for si, sj in itertools.product((-1, 1), repeat=2):
                total += si * sj * chain_energy(
                    origin + si * shifts[i] + sj * shifts[j],
                    dihedral_constant)
            hessian[i, j] = hessian[j, i] = total / (4 * step**2)
    return np.linalg.eigvalsh(hessian)


without = hessian_eigenvalues(0.0)
with_dihedral = hessian_eigenvalues(weak_dihedral)
zero_tolerance = 1e-5                   # eV/angstrom^2, above difference error
n_zero = int(np.sum(np.abs(without) < zero_tolerance))
n_zero_dihedral = int(np.sum(np.abs(with_dihedral) < zero_tolerance))
chain_bonds = [(i, i + 1) for i in range(n_chain - 1)]
assert n_zero == zero_modes(chain, chain_bonds)
assert n_zero == maxwell_balance(n_chain, chain_bonds)
assert n_zero_dihedral == 6
soft = with_dihedral[6:n_zero]
lowest_stiff = without[n_zero]
assert soft.min() > zero_tolerance and soft.max() < lowest_stiff

hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_angstrom = physical_constants["Bohr radius"][0] * 1e10
stiff_atomic = lowest_stiff * bohr_angstrom**2 / hartree_ev
print(f"Model chain: {n_chain} atoms, bond={bond_length:.1f} angstrom, "
      f"angle={np.degrees(bond_angle):.0f} deg, "
      f"dihedral={np.degrees(dihedral):.0f} deg")
print(f"stretch constant = {stretch_constant:.1f} eV/angstrom^2")
print(f"bend constant = {bend_constant:.1f} eV/rad^2")
print(f"weak dihedral constant = {weak_dihedral:.2f} eV/rad^2")
print(f"zero modes without dihedral force = {n_zero}")
print(f"zero modes with dihedral force = {n_zero_dihedral}")
print(f"lifted soft eigenvalues = {soft.min():.6f} to "
      f"{soft.max():.6f} eV/angstrom^2")
print(f"lowest stiff eigenvalue without dihedral force = "
      f"{lowest_stiff:.5f} eV/angstrom^2")
print(f"same stiff eigenvalue = {stiff_atomic:.6f} hartree/bohr^2")
print("all tests passed")
```

Printed output:

```
Independent angle constraints at one atom (dimensionless)
r=2: angles=1, independent=1
r=3: angles=3, independent=3
r=4: angles=6, independent=5
r=5: angles=10, independent=7
r=6: angles=15, independent=9
planar r=3: independent=2
Even Ge-Se networks, 24 Ge atoms (counts)
x=0.1111 <r>=2.2222 N=216 3N-Nc=96 F=96 R=0
x=0.1429 <r>=2.2857 N=168 3N-Nc=48 F=48 R=0
x=0.1667 <r>=2.3333 N=144 3N-Nc=24 F=24 R=0
x=0.1818 <r>=2.3636 N=132 3N-Nc=12 F=12 R=0
x=0.2000 <r>=2.4000 N=120 3N-Nc=0 F=6 R=6
x=0.2500 <r>=2.5000 N=96 3N-Nc=-24 F=6 R=30
x=0.3333 <r>=2.6667 N=72 3N-Nc=-48 F=6 R=54
floppy-fraction slope from ranks = -0.833333
extrapolated threshold <r> = 2.400000
threshold Ge fraction x = 0.200000
with onefold fraction 0.1429: balance <r>=2.3429, F=6
Chance networks, 30 Ge, 8 samples (mean counts)
x=0.150 N=200 3N-Nc=50 F=53.12 R=3.12 chain motions=35.00
x=0.200 N=150 3N-Nc=0 F=25.50 R=25.50 chain motions=19.00
x=0.250 N=120 3N-Nc=-30 F=11.25 R=41.25 chain motions=4.62
x=0.2 chain motions per atom: formula=0.10535, sampled=0.10582
bound crosses Maxwell at x=0.17027, <r>=2.34053
Model chain: 8 atoms, bond=2.4 angstrom, angle=105 deg, dihedral=100 deg
stretch constant = 8.0 eV/angstrom^2
bend constant = 4.0 eV/rad^2
weak dihedral constant = 0.01 eV/rad^2
zero modes without dihedral force = 11
zero modes with dihedral force = 6
lifted soft eigenvalues = 0.001225 to 0.006542 eV/angstrom^2
lowest stiff eigenvalue without dihedral force = 0.53048 eV/angstrom^2
same stiff eigenvalue = 0.005459 hartree/bohr^2
all tests passed
```
